# Current transients from deep levels at constant bias

A deep level that releases an electron inside a depletion layer does two things: it drives charge round the external circuit, and it shifts the depletion edge. These problems derive how each effect depends on depth, then use the current in a diode whose capacitance no longer follows the edge. Stop at each prediction and commit to an answer before reading on.

## Conventions and premises

- The junction plane is at $x=0$. On its left is a metal or a heavily doped p-type contact, whose own depletion width is set to zero. On its right is an n-type layer of thickness $L$.
- The depletion layer fills $0<x<W$. Its fixed positive charge density is $qN$ while the traps are full, with $q>0$ and $N$ uniform. The region $W<x<L$ is neutral.
- $V$ is the total potential drop across the depletion layer, including the built-in part. The permittivity is $\varepsilon$.
- Charges, currents and capacitances are per unit area. Current is positive in the reverse direction, from the n-side contact through the diode to the junction contact.
- Traps are dilute, $N_T\ll N$, and results are to first order in the trapped charge. An emitted electron crosses to the edge without recapture, in a time short compared with the emission time. The edge follows each change of charge equally fast. Steady leakage is set to zero.

## Problem 1. How much charge does one emission move?

Electrons are emitted from a thin sheet at depth $x$, $\nu$ of them per unit area. The drop $V$ is held constant. Find the shift of $W$ and the charge that passes through the external circuit.

**Predict first.** Does an electron released right at the junction move more or less external charge than one released near the edge?

### Solution

Gauss's law gives the field magnitude at $x$ as the charge between $x$ and $W$, divided by $\varepsilon$. Integrating over the layer and exchanging the order of integration,

$$V=\frac1\varepsilon\int_0^W dx\int_x^W\rho(x')\,dx'=\frac1\varepsilon\int_0^W x\,\rho(x)\,dx .$$

Each emission leaves one extra positive charge $q$ at the trap. Hence

$$\varepsilon V=\frac{qNW^2}{2}+q\nu x .$$

At constant $V$ the first-order change is $0=qNW\,\delta W+q\nu x$, so

$$\delta W=-\frac{x\,\nu}{NW}.$$

The layer shrinks. The junction contact carries the charge $-Q$, where $Q=q(NW+\nu)$. Its change is

$$\delta Q=q\nu+qN\,\delta W=q\nu\left(1-\frac{x}{W}\right).$$

One electron therefore moves the external charge $q(1-x/W)$. At the junction this is the full $q$; at the edge it is zero. The current is $J=dQ/dt$, and it is positive: emission adds to the reverse current.

## Problem 2. How much does the same emission change the capacitance?

Assume a test signal slow enough for the neutral region to act as a conductor, so that $C=\varepsilon/W$. Find $\delta C/C$ for the same sheet.

**Predict first.** Problem 1 gave a weight that falls with depth. Will the capacitance weight fall too?

### Solution

From $C=\varepsilon/W$,

$$\frac{\delta C}{C}=-\frac{\delta W}{W}=\frac{x}{W^2}\,\frac{\nu}{N}.$$

The weight is $x/W^2$, which rises with depth. An emission at the junction leaves $W$, and hence $C$, unchanged.

| Depth of the trap | External charge per electron | $\delta C/C$ in units of $\nu/(NW)$ |
|---|---|---|
| $x=0$ | $q$ | 0 |
| $x=W/2$ | $q/2$ | 1/2 |
| $x=W$ | 0 | 1 |

In these units the two weights, $1-x/W$ and $x/W$, add up to one at every depth.

## Problem 3. What transient do uniform traps produce?

At $t=0$ every trap in $0<x<W$ holds an electron. The trap density $N_T$ is uniform, and each trap emits at the rate $e_n$. Find $J(t)$ and the capacitance transient.

**Predict first.** If every electron moved the full charge $q$, the current would be $qWN_Te_n\exp(-e_nt)$. What factor does the depth weight introduce?

### Solution

The filled density obeys $dn_T/dt=-e_nn_T$, so $n_T=N_T\exp(-e_nt)$. A slice $dx$ emits $e_nn_T\,dx$ electrons per unit area and time. Weighting each with its external charge,

$$J(t)=\int_0^W q\left(1-\frac{x}{W}\right)e_nN_Te^{-e_nt}\,dx=\frac{qWN_Te_n}{2}\,e^{-e_nt}.$$

The factor is 1/2, the mean of $1-x/W$. Integrating over time gives the total charge $qWN_T/2$.

A second route checks this. When a density $m$ of traps has emptied, the uniform charge density is $q(N+m)$. Then $W\propto(N+m)^{-1/2}$ and $Q\propto(N+m)^{1/2}$. The slope $dQ/dm$ at $m=0$ is $Q/(2N)=qW/2$, as found above.

The capacitance transient uses the other weight:

$$\frac{\delta C(t)}{C}=\int_0^W\frac{x}{W^2}\,\frac{N_T}{N}\left(1-e^{-e_nt}\right)dx=\frac{N_T}{2N}\left(1-e^{-e_nt}\right).$$

**Now predict the split.** What share of each signal comes from the half of the layer next to the junction?

Integrating each weight from 0 to $W/2$ gives 3/4 of the current signal and 1/4 of the capacitance signal.

## Problem 4. Where is the current-DLTS peak?

In deep-level transient spectroscopy (DLTS) the transient is sampled at two times $t_1<t_2$. Take the current signal as $S=J(t_1)-J(t_2)$. During a temperature scan let $e_n$ rise while $W$ and $N_T$ stay fixed. Find the value of $e_n$ at the maximum of $S$ for $t_2\gg t_1$.

**Predict first.** The current has a prefactor $e_n$ which the capacitance transient lacks. Does this push the peak to a larger or a smaller emission rate?

### Solution

Write $u=e_nt_1$ and $r=t_2/t_1$. Then

$$S=\frac{qWN_T}{2t_1}\,f(u),\qquad f(u)=u\left(e^{-u}-e^{-ru}\right).$$

With $g(u)=(1-u)e^{-u}$ the derivative is $f'(u)=g(u)-g(ru)$. Since $g'(u)=(u-2)e^{-u}$, the function $g$ falls up to $u=2$ and rises afterwards. Three ranges follow.

1. For $ru\le2$ both arguments lie on the falling branch, so $f'>0$.
2. For $u\ge2$ both lie on the rising branch, so $f'<0$.
3. For $2/r<u<2$, $g(u)$ falls while $g(ru)$ rises, so $f'$ has a single zero. Here $g(ru)<0$, whereas $g(u)\ge0$ for $u\le1$. The zero therefore lies in $1<u<2$.

There is one peak. For $r>2$ its position satisfies $|g(ru)|<(r-1)e^{-r}$, and this bound vanishes as $r\to\infty$. Then $g(u)\to0$, which within this interval requires $u\to1$:

$$e_n=\frac1{t_1},\qquad S_{\max}=\frac{qWN_T}{2\,\mathrm e\,t_1}\qquad(t_2\gg t_1),$$

where $\mathrm e$ is the base of natural logarithms.

For the capacitance, the signal $C(t_2)-C(t_1)$ is proportional to $e^{-u}-e^{-ru}$. Setting its derivative to zero gives $u=\ln r/(r-1)$, which tends to zero for large $r$.

| $t_2/t_1$ | $e_nt_1$ at the current peak | $e_nt_1$ at the capacitance peak |
|---|---|---|
| 3 | 1.2299 | 0.5493 |
| 5 | 1.0617 | 0.4024 |
| 10 | 1.0011 | 0.2558 |

The prefactor moves the peak to the larger emission rate.

## Problem 5. What does a resistive neutral layer do to each signal?

Let the neutral layer have resistivity $\rho$ and the same permittivity $\varepsilon$. Its dielectric relaxation time is $\tau=\rho\varepsilon$. The voltage across the whole diode is now the constant quantity. Find the capacitance at angular test frequency $\omega$, and the external current that follows from the trap current $J_T=J_0e^{-e_nt}$ of Problem 3.

**Predict first.** At very high $\omega$ the neutral layer behaves as a dielectric. Which thickness then sets the capacitance?

### Solution

**Capacitance.** The depletion layer is in series with the neutral layer, which is a resistor and a capacitor in parallel. The impedance for unit area is

$$Z=\frac{W}{i\omega\varepsilon}+\frac{\rho(L-W)}{1+i\omega\tau}.$$

With $\theta=\omega\tau$, the admittance is

$$\frac1Z=i\omega\varepsilon\,\frac{1+i\theta}{W+i\theta L}.$$

The parallel capacitance is the imaginary part of $1/Z$ divided by $\omega$:

$$C=\varepsilon\,\frac{W+\theta^2L}{W^2+\theta^2L^2}.$$

For $\theta\to0$ this is $\varepsilon/W$. For $\theta\to\infty$ it is $\varepsilon/L$: the whole thickness counts, and $W$ has dropped out. The remaining sensitivity to the edge is

$$\frac{\partial C}{\partial W}=\varepsilon\,\frac{\theta^2L^2-2\theta^2LW-W^2}{(W^2+\theta^2L^2)^2}.$$

**Current.** Predict whether the trap current suffers the same fate. The relevant rate is now $e_n$, and $\omega$ plays no part.

Let $v(t)$ be the change of the depletion-layer drop, with $v(0)=0$. The neutral layer's drop changes by $-v$. To first order, continuity of the total current gives

$$J=J_T+\frac{\varepsilon}{W}\frac{dv}{dt}=-\frac{1}{L-W}\left(\frac{v}{\rho}+\varepsilon\frac{dv}{dt}\right).$$

This is a linear equation for $v$ with the relaxation time $\tau'=\tau L/W$. For $e_n\tau'\ne1$ its solution gives

$$J=J_0\,\frac{(1-e_n\tau)\,e^{-e_nt}-(1-W/L)\,e^{-t/\tau'}}{1-e_n\tau'}.$$

At $t=0$ the current is $J_0W/L$. When $t\gg\tau'$ and $e_n\tau'\ll1$, it becomes $J_0e^{-e_nt}$, the result of Problem 3. Slow emission thus passes through a layer that hides the edge from a fast test signal. The two requirements are compatible if $1/\omega\ll\tau$ and $\tau'\ll t_1$.

## Problem 6. Read a trap density in a high-resistivity CdTe diode

A model CdTe diode is 0.2 mm thick, with a depletion-layer drop of 10 V. Assume a net fixed charge density $N$ of 10¹³ cm⁻³ and a neutral-layer resistivity of 10⁷ Ω cm. Most electrons in the neutral layer are taken to be bound to donors, so the free-electron density is not $N$. The donors are assumed to exchange electrons fast enough for the edge to follow the trap emission.

The static dielectric constant is 10.2 (compiled value at 300 K, Rakita 2019), used here as the model's permittivity. The capacitance meter works at 10⁶ Hz. The current is sampled at 10 ms and 200 ms, and the made-up peak reading is 10⁻⁹ A cm⁻². Find the emission rate at the peak and the trap density.

**Predict first.** Which instrument can see the traps? Compare $\omega\tau$ and $\tau'/t_1$ with one before calculating anything else.

### Solution

**Step 1: the depletion layer.** From $\varepsilon V=qNW^2/2$,

$$W=\sqrt{\frac{2\varepsilon V}{qN}},$$

which is 0.0336 mm.

**Step 2: the two time scales.** The relaxation time $\tau=\rho\varepsilon$ is 9.03 × 10⁻⁶ s, so $\omega\tau$ is 56.7. The meter is on the dielectric side. The circuit time $\tau'=\tau L/W$ is 5.38 × 10⁻⁵ s, and $\tau'/t_1$ is 0.00538. The current follows the traps.

**Step 3: the emission rate.** Here $t_2/t_1$ is 20.0, and Problem 4 gives $e_n=1/t_1$, or 100 s⁻¹, at the temperature of the peak.

To check the effect of the resistive layer, multiply $f(u)$ by the factor $(1-e_n\tau)/(1-e_n\tau')$ from Problem 5. With $\tau$ and $\tau'$ held fixed, the maximum then lies at $e_nt_1$ equal to 1.0045, within one percent of the simple result.

**Step 4: the trap density.** Solving the peak height for $N_T$,

$$N_T=\frac{2\,\mathrm e\,t_1S_{\max}}{qW},$$

which gives 1.01 × 10¹¹ cm⁻³. The ratio $N_T/N$ is 0.0101, consistent with the dilute premise. Including the resistive-layer factor gives 1.01 × 10¹¹ cm⁻³, again within one percent.

**Step 5: what the capacitance meter would show.** Predict the answer from Problem 5 before reading the numbers.

Complete emission shrinks $W$ by the fraction $N_T/(2N)$. With a conducting neutral layer, the capacitance would change by the fraction 0.00505. In this diode, $\partial C/\partial W$ at the test frequency gives a fractional change of magnitude 1.75 × 10⁻⁷, smaller by a factor of 2.89 × 10⁴. The capacitance is frozen near $\varepsilon/L$, while the current transient still yields both the emission rate and the trap density of the model.